# Dispersion, fluoride bridges and the volatility of TiF4 and TiCl4: test program

```python
# Result under test: TiF4 is less volatile than TiCl4 although dispersion
# between separate TiF4 molecules would be weaker. Bridge bonding is not
# computed: that the fluoride-bridged solid supplies part of the enthalpy left
# over is inferred from its known structure. Electrostatic attraction between
# separate TiF4 molecules, also not computed, could supply another part.
# Symbols: alpha = static polarisability, U = mean excitation energy,
# C6 = London coefficient, R = distance between neighbouring molecules,
# p = vapour pressure, T = temperature, dH and dS = enthalpy and entropy of
# vaporisation (TiCl4) or sublimation (TiF4).
import os
for name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, lib

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
HARTREE_J = const.physical_constants["Hartree energy"][0]
HARTREE_KJ = HARTREE_J * const.N_A / 1000
HARTREE_EV = HARTREE_J / const.e
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
GAS = const.R
ATM_TORR = const.atm / const.torr
NAME = {"F": "TiF4", "Cl": "TiCl4"}

# Molecules: polarisability from induced dipole and from energy lowering.
# Both use Hartree-Fock theory in a small basis, so their agreement does not
# show accuracy: MP2 in a larger basis gives values about 1.5 times as large,
# which roughly doubles both dispersion estimates but keeps their order.
bond = {"F": 1.75, "Cl": 2.17}             # rough values, angstrom
TETRA = np.array([[1, 1, 1], [1, -1, -1],
                  [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
field = 0.003                              # atomic units
alpha, alpha_energy, U = {}, {}, {}
for X in ("F", "Cl"):
    metal = [b for b in gto.basis.load("def2-svp", "Ti") if b[0] < 3]
    halogen = [b for b in gto.basis.load("def2-svp", X) if b[0] < 2]
    smallest = min(p[0] for b in halogen if b[0] == 1 for p in b[1:])
    halogen.append([1, [smallest / 3, 1.0]])
    atoms = [("Ti", (0.0, 0.0, 0.0))]
    atoms += [(X, tuple(map(float, v))) for v in bond[X] * TETRA]
    mol = gto.M(atom=atoms, basis={"Ti": metal, X: halogen},
                unit="Angstrom", verbose=0)
    free = scf.RHF(mol)
    free.conv_tol = 1e-9
    free.kernel()
    U[X] = -free.mo_energy[free.mo_occ > 0].max()
    z = mol.intor("int1e_r")[2]
    h_field = free.get_hcore() + field * z
    polarised = scf.RHF(mol)
    polarised.conv_tol = 1e-9
    polarised._eri = free._eri             # same integrals, used again
    polarised.get_hcore = lambda *args: h_field
    polarised.kernel(free.make_rdm1())
    assert free.converged and polarised.converged
    alpha[X] = -np.sum(polarised.make_rdm1() * z) / field
    alpha_energy[X] = 2 * (free.e_tot - polarised.e_tot) / field**2
    assert abs(alpha_energy[X] / alpha[X] - 1) < 0.01

# Dispersion: oscillator integral against the London formula
C6 = {}
for X in ("F", "Cl"):
    C6[X] = 0.75 * alpha[X]**2 * U[X]
    integral = quad(lambda u: (alpha[X] / (1 + (u / U[X])**2))**2,
                    0, np.inf)[0]
    assert abs(3 / np.pi * integral / C6[X] - 1) < 1e-6


def close_packed_sum(cutoff):
    """Sum of (R/r)^6 over neighbours, with a smooth-density tail."""
    n = int(np.ceil(cutoff * np.sqrt(2))) + 1
    g = np.array(np.meshgrid(*[np.arange(-n, n + 1)] * 3)).reshape(3, -1)
    g = g[:, g.sum(axis=0) % 2 == 0]
    d2 = (g**2).sum(axis=0) / 2.0
    d2 = d2[(d2 > 0) & (d2 < cutoff**2)]
    return (d2**-3).sum() + 4 * np.pi * np.sqrt(2) / (3 * cutoff**3)


S6 = close_packed_sum(10.0)
assert abs(S6 - close_packed_sum(7.0)) < 0.02
contact_radius = {"F": 1.5, "Cl": 1.8}     # round values, angstrom
packing = 0.80                             # interlocking of molecules


def dispersion(X, distance):
    return 0.5 * S6 * C6[X] / (distance / BOHR)**6 * HARTREE_KJ


R = {X: 2 * packing * (bond[X] + contact_radius[X]) for X in bond}
disp = {X: dispersion(X, R[X]) for X in R}
closer = 0.3                               # angstrom
disp_closer = dispersion("F", R["F"] - closer)
assert disp["F"] < disp["Cl"] and disp_closer < disp["Cl"]
R_equal = R["F"] * (disp["F"] / disp["Cl"])**(1 / 6)

# Column of three-membered rings: count bridges and composition
layers = 8
bridges = []
for k in range(layers):
    for i in range(3):
        bridges.append(((i, k), ((i + 1) % 3, k)))
        bridges.append(((i, k), (i, (k + 1) % layers)))
degree = {(i, k): 0 for i in range(3) for k in range(layers)}
for a, b in bridges:
    degree[a] += 1
    degree[b] += 1
terminal = sum(6 - d for d in degree.values())
F_per_Ti = (len(bridges) + terminal) / len(degree)
bridges_per_Ti = len(bridges) / len(degree)
assert set(degree.values()) == {4} and F_per_Ti == 4

# Vapour pressures from rough measured inputs
T1 = {"F": 560.0, "Cl": 410.0}             # K at 1 atm
dS = {"F": 170.0, "Cl": 90.0}              # J/mol/K
dH = {X: T1[X] * dS[X] for X in T1}        # J/mol
T_source, p_target = 370.0, 10.0           # K, Torr


def pressure(X, T, entropy=None):
    h = T1[X] * (dS[X] if entropy is None else entropy)
    return ATM_TORR * np.exp(-h / GAS * (1 / T - 1 / T1[X]))


def pressure_integrated(X, T, dCp=0.0):
    slope = lambda t: (dH[X] + dCp * (t - T1[X])) / (GAS * t**2)
    return ATM_TORR * np.exp(quad(slope, T1[X], T)[0])


T_needed = {}
for X in ("F", "Cl"):
    assert abs(pressure_integrated(X, T_source)
               / pressure(X, T_source) - 1) < 1e-7
    T_needed[X] = 1 / (1 / T1[X] + GAS * np.log(ATM_TORR / p_target) / dH[X])
    assert abs(pressure_integrated(X, T_needed[X]) / p_target - 1) < 1e-7
assert pressure("F", T_source) < pressure("Cl", T_source)
dCp = {"F": -30.0, "Cl": -50.0}            # rough size, J/mol/K

# Mistaken prediction and enthalpy budget
dH_imagined = dH["Cl"] * disp["F"] / disp["Cl"]
T_imagined = dH_imagined / dS["Cl"]
assert T_imagined < T1["Cl"] < T1["F"]
T_melt, dS_melt = 250.0, 40.0              # rough values for TiCl4
dH_melt = T_melt * dS_melt
missing = dH["F"] - dH_imagined
low_entropy = 150.0                        # cautious sublimation entropy
missing_generous = T1["F"] * low_entropy - dH["Cl"] - dH_melt
assert missing > missing_generous > 0

for X in ("F", "Cl"):
    m = NAME[X]
    print(f"{m} rough bond length used: {bond[X]:.2f} angstrom")
    print(f"{m} polarisability from dipole: "
          f"{alpha[X] * BOHR**3:.2f} angstrom^3")
    print(f"{m} polarisability from energy: "
          f"{alpha_energy[X] * BOHR**3:.2f} angstrom^3")
    print(f"{m} mean excitation energy U: {U[X] * HARTREE_EV:.2f} eV")
    print(f"{m} C6: {C6[X] * HARTREE_EV * BOHR**6:.0f} eV angstrom^6")
    print(f"{m} contact radius used: {contact_radius[X]:.1f} angstrom")
    print(f"{m} neighbour distance R: {R[X]:.2f} angstrom")
    print(f"{m} dispersion estimate: {disp[X]:.1f} kJ/mol")
    print(f"{m} rough 1 atm temperature: {T1[X]:.0f} K")
    print(f"{m} rough entropy change: {dS[X]:.0f} J/mol/K")
    print(f"{m} enthalpy change: {dH[X] / 1000:.1f} kJ/mol")
    print(f"{m} pressure at {T_source:.0f} K: "
          f"{pressure(X, T_source):.3g} Torr")
    print(f"{m} same, heat-capacity change {dCp[X]:.0f} J/mol/K: "
          f"{pressure_integrated(X, T_source, dCp[X]):.3g} Torr")
    print(f"{m} temperature for {p_target:.0f} Torr: {T_needed[X]:.0f} K")
print(f"packing factor: {packing:.2f}; lattice sum S6: {S6:.2f}")
print(f"TiF4 dispersion with R shorter by {closer:.1f} angstrom: "
      f"{disp_closer:.1f} kJ/mol")
print(f"R at which TiF4 dispersion equals TiCl4: {R_equal:.2f} angstrom")
print(f"imagined molecular TiF4 enthalpy: {dH_imagined / 1000:.1f} kJ/mol")
print(f"imagined molecular TiF4 boiling point: {T_imagined:.0f} K")
print(f"pressure ratio TiCl4/TiF4 at {T_source:.0f} K: "
      f"{pressure('Cl', T_source) / pressure('F', T_source):.2g}")
for s in (150.0, 190.0):
    print(f"TiF4 pressure at {T_source:.0f} K if entropy is {s:.0f} J/mol/K: "
          f"{pressure('F', T_source, s):.2g} Torr")
print(f"column: F per Ti {F_per_Ti:.0f}, bridges per Ti {bridges_per_Ti:.0f}")
print(f"TiF4 enthalpy beyond the imagined value: {missing / 1000:.1f} kJ/mol")
print(f"same, divided by bridges per Ti: {missing / bridges_per_Ti / 1000:.1f} kJ/mol")
print(f"rough TiCl4 melting: {T_melt:.0f} K, {dS_melt:.0f} J/mol/K, "
      f"{dH_melt / 1000:.1f} kJ/mol")
print(f"generous case, TiF4 sublimation entropy: {low_entropy:.0f} J/mol/K")
print(f"generous case, enthalpy still unexplained: "
      f"{missing_generous / 1000:.1f} kJ/mol")
print("no test failed")
```

Printed output:

```
TiF4 rough bond length used: 1.75 angstrom
TiF4 polarisability from dipole: 3.29 angstrom^3
TiF4 polarisability from energy: 3.29 angstrom^3
TiF4 mean excitation energy U: 18.53 eV
TiF4 C6: 151 eV angstrom^6
TiF4 contact radius used: 1.5 angstrom
TiF4 neighbour distance R: 5.20 angstrom
TiF4 dispersion estimate: 5.3 kJ/mol
TiF4 rough 1 atm temperature: 560 K
TiF4 rough entropy change: 170 J/mol/K
TiF4 enthalpy change: 95.2 kJ/mol
TiF4 pressure at 370 K: 0.0209 Torr
TiF4 same, heat-capacity change -30 J/mol/K: 0.0146 Torr
TiF4 temperature for 10 Torr: 462 K
TiCl4 rough bond length used: 2.17 angstrom
TiCl4 polarisability from dipole: 9.77 angstrom^3
TiCl4 polarisability from energy: 9.77 angstrom^3
TiCl4 mean excitation energy U: 13.26 eV
TiCl4 C6: 949 eV angstrom^6
TiCl4 contact radius used: 1.8 angstrom
TiCl4 neighbour distance R: 6.35 angstrom
TiCl4 dispersion estimate: 10.1 kJ/mol
TiCl4 rough 1 atm temperature: 410 K
TiCl4 rough entropy change: 90 J/mol/K
TiCl4 enthalpy change: 36.9 kJ/mol
TiCl4 pressure at 370 K: 236 Torr
TiCl4 same, heat-capacity change -50 J/mol/K: 228 Torr
TiCl4 temperature for 10 Torr: 293 K
packing factor: 0.80; lattice sum S6: 14.45
TiF4 dispersion with R shorter by 0.3 angstrom: 7.6 kJ/mol
R at which TiF4 dispersion equals TiCl4: 4.67 angstrom
imagined molecular TiF4 enthalpy: 19.5 kJ/mol
imagined molecular TiF4 boiling point: 216 K
pressure ratio TiCl4/TiF4 at 370 K: 1.1e+04
TiF4 pressure at 370 K if entropy is 150 J/mol/K: 0.072 Torr
TiF4 pressure at 370 K if entropy is 190 J/mol/K: 0.0061 Torr
column: F per Ti 4, bridges per Ti 2
TiF4 enthalpy beyond the imagined value: 75.7 kJ/mol
same, divided by bridges per Ti: 37.9 kJ/mol
rough TiCl4 melting: 250 K, 40 J/mol/K, 10.0 kJ/mol
generous case, TiF4 sublimation entropy: 150 J/mol/K
generous case, enthalpy still unexplained: 37.1 kJ/mol
no test failed
```
